# Nonnegative Laplace inversion of trap transients and its two resolution limits

## Result

A capacitance transient is modelled as

$$y(t)=b+\int g(s)\,e^{-e^{s}t}\,ds+\text{noise},\qquad g\ge 0,$$

where $s$ is the logarithm of the emission rate in s$^{-1}$, $b$ is an unknown baseline and the noise is white and Gaussian, with known rms value $\sigma$ per sample. Samples are spaced by $dt$ over a window $T$. The inversion below returns the smoothest nonnegative $g$ that the noise allows.

Let two lines share an amplitude $A$ equally, at log rates $\ln e_0\pm\delta/2$. Put $v=\delta^2/4$ and $X=e_0T$, with $e_0dt\ll1$ and $X\gg1$. To leading order in $\delta$, the distance of their signal from the nearest competing signal, in units of $\sigma$, is

$$D_1=\frac{A}{\sigma}\,\frac{v}{2}\,\frac{\kappa_1}{\sqrt{e_0dt}},\qquad \kappa_1^2=\frac{X-6}{8(X-4)},$$

if the competitor is one exponential, and

$$D_2=\frac{A}{\sigma}\,\frac{v^2}{30}\,\frac{\kappa_2}{\sqrt{e_0dt}},\qquad \kappa_2^2=\frac98\,\frac{X-10}{X-8},$$

if it is any spectrum with a single hump in $s$. No decision rule can keep both of its error probabilities below $\Phi(-D/2)$, where $\Phi$ is the normal distribution function. Errors of 5% each therefore need $D\ge3.29$.

The smallest usable $\delta$ scales as $\sigma^{1/2}$ for the question "more than one exponential?" and as $\sigma^{1/4}$ for "two peaks?". Between the two limits the data exclude a single exponential but do not prove a split.

## Why the inversion needs regularisation

Take an infinite window and no baseline. The signal energy is

$$\int_0^\infty y^2dt=\iint\frac{g(s)g(s')}{e^s+e^{s'}}\,ds\,ds'=\iint\frac{h(s)h(s')}{2\cosh\frac{s-s'}2}\,ds\,ds',$$

with $h=g\,e^{-s/2}$, because $e^s+e^{s'}=2e^{(s+s')/2}\cosh\frac{s-s'}{2}$. This is a convolution, so each Fourier component of $h$ is weighted by

$$I(\omega)=\int_{-\infty}^{\infty}\frac{e^{i\omega u}}{2\cosh(u/2)}\,du .$$

Shifting $u$ by $2\pi i$ multiplies the integrand by $-e^{-2\pi\omega}$. The enclosed pole at $u=i\pi$ has residue $e^{-\pi\omega}/i$. Hence $I(1+e^{-2\pi\omega})=2\pi e^{-\pi\omega}$, and $I=\pi/\cosh\pi\omega$.

A ripple of period $P$ in log rate has $\omega=2\pi/P$. Relative to a slow variation of the same size in $h$, its signal amplitude is $[\cosh(2\pi^2/P)]^{-1/2}$: $1.0\times10^{-2}$ for $P=2$ and $7.3\times10^{-5}$ for $P=1$. An unregularised inversion divides the noise by such factors.

## The scheme

On a log-rate grid of spacing $h_s$, the columns of $K$ are the sampled exponentials. Subtracting the time average from each column and from the data removes $b$ without fitting it. The singular vectors of the centred $K$ then reduce the data to a few numbers; the discarded part is noise that no spectrum on the grid can fit. The function minimised is

$$\frac{|y-h_sKg|^2}{\sigma^2}+\lambda\sum_j\frac{(g_{j+1}-2g_j+g_{j-1})^2}{h_s^3},$$

with $g=0$ outside the grid. The sum approximates $\int (g'')^2ds$: a factor $h_s^{-4}$ comes from the squared second derivative and a factor $h_s$ from the integration.

```
prepare:
  K = exp(-exp(s_j) t_i); subtract column means
  U, S, V = svd(K); keep U with S > 1e-12 * S[0]
  M = h_s * U^T K / sigma
  d = U^T (y - mean(y)) / sigma

nonneg(B, c):              # min |c - B g|^2, g >= 0
  g = 0; P = empty set     # or warm start
  repeat:
    z = least squares on the columns in P
    while some z_j <= 0:
      move g toward z until one entry reaches 0
      drop that index from P; solve again
    g = z; w = B^T (c - B g)
    if max of w outside P <= tolerance: return g
    add the index of that maximum to P

invert:
  floor = misfit of nonneg(M, d)
  bisect log(lambda):
    g = nonneg([M; sqrt(lambda) L], [d; 0])
    accept if |d - M g|^2 <= floor + 4
  return g at the largest accepted lambda

certificate:
  for each mode position m on the grid:
    columns = boxes from s_m to s_j (all j), line at s_m
    q_m = misfit of nonneg(columns, d)
  excess = min(q_m) - floor
  two peaks are supported if excess > 4
```

Here $L$ is the second-difference matrix divided by $h_s^{3/2}$. The allowance of 4 is a choice, equal to a distance of 2 noise units. It is counted from the nonnegative minimum rather than from the expected total $\chi^2\approx N$. That total fluctuates by $\sqrt{2N}$, about 71 for $N=2500$, which would swamp the few units that decide the shape.

The stopping rule identifies the global minimum. Let $r=c-Bg$, with $B^Tr\le0$ everywhere and $B^Tr=0$ where $g>0$. For any other $g'\ge0$,

$$|c-Bg'|^2-|r|^2=|B(g'-g)|^2-2r^TB(g'-g)\ge-2(B^Tr)^Tg'\ge0,$$

where $r^TBg=0$ was used.

The certificate rests on the fact that every single-hump density is a nonnegative mixture of boxes sharing one end, the mode. Their transients are exponential integrals, since $\int_a^b e^{-e^st}ds=E_1(e^at)-E_1(e^bt)$. These columns are centred and compressed like the data. If the excess is above 4, every spectrum accepted by the inversion has more than one maximum, up to grid error. If it is below 4, a visible dip is not established by the data. The threshold is statistical: noise can push a true flat hump above it. For a flat hump of half-width 0.69 at the signal-to-noise ratio of the worked case, this happens in roughly 5% of records.

## One exponential or more

Write $\varphi(s)=e^{-x}$ with $x=e^st$, and let primes denote derivatives with respect to $s$, so that each prime acts as $x\,d/dx$. Expanding about the mean log rate, where the first moment vanishes, gives

$$\tfrac12\varphi(s_0+\tfrac\delta2)+\tfrac12\varphi(s_0-\tfrac\delta2)=\varphi+\frac v2\varphi''+\frac{v^2}{24}\varphi''''+\dots$$

A single exponential can adjust its amplitude (direction $\varphi$) and its rate (direction $\varphi'=-xe^{-x}$). What survives is the part of $\varphi''=(x^2-x)e^{-x}$ orthogonal to both.

Let $\psi_n=L_n(2x)e^{-x}$ with Laguerre polynomials $L_n$. Substituting $2x$ as the variable gives $\int_0^\infty\psi_n\psi_m\,dx=\frac12\delta_{nm}$. Since $L_2(2x)=2x^2-4x+1$, the surviving part is $\frac12\psi_2$, with squared norm $\frac18$.

The baseline removes a little more. The generating function $\sum_nz^nL_n(y)=e^{-yz/(1-z)}/(1-z)$ gives

$$\sum_nz^n\int_0^\infty\psi_n\,dx=\frac1{1-z}\,\frac1{1+2z/(1-z)}=\frac1{1+z},$$

so $\int\psi_n\,dx=(-1)^n$. On a window of length $X$, with exponentially small tails dropped, the part of the constant 1 orthogonal to $\psi_0$ and $\psi_1$ has squared norm $X-2-2=X-4$. Its overlap with $\frac12\psi_2$ is $\frac12$. Therefore

$$\kappa_1^2=\frac18-\frac{1/4}{X-4}=\frac{X-6}{8(X-4)}.$$

A sum over samples is an integral over $x$ divided by $e_0dt$, which gives $D_1$. For weights $w$ and $1-w$ the same formula holds with $v=w(1-w)\delta^2$. To leading order in $\delta$, a 10:90 pair thus needs $\sqrt{0.25/0.09}=1.67$ times the separation of an equal pair at the same total amplitude.

To turn distance into error probability, suppose even that both candidate signals are known. The likelihood ratio depends on one projection of the data, distributed as $N(0,1)$ or $N(D,1)$. With threshold $c$ the errors are $\Phi(-c)$ and $\Phi(c-D)$, and the larger is smallest at $c=D/2$. Not knowing the rate or amplitude cannot help, so $\Phi(-D/2)$ is a lower bound for any algorithm.

For a single exponential as competitor the bound is nearly reached by a simple statistic. Fit one exponential and a baseline, then project the data on the normalised orthogonal part of $\varphi''$ and divide by $\sigma$. This curvature score is compared with $D/2$.

## Two peaks or one hump

A hump can also choose its variance and skewness. Let its central moments be $\mu_2,\mu_3,\mu_4$. Matching the mean and variance removes $\varphi''$. A small skewness supplies as much $\varphi'''$ as is useful, with $\mu_3$ of order $v^2$. In units where $v=1$ the skewness $\gamma$ is then of order $\sqrt v$ and vanishes with $\delta$. What remains is $(v^2-\mu_4)\varphi''''/24$, so the question is how small $\mu_4$ can be.

Place the mean at zero, set $v=1$ and call the mode $m$. The box mixture means $S=m+UZ$, with $U$ uniform on $[0,1]$ and independent of $Z$, so $E[(S-m)^n]=E[Z^n]/(n+1)$. Thus

$$E Z=-2m,\quad EZ^2=3(1+m^2),\quad EZ^3=4(\gamma-3m-m^3),$$
$$EZ^4=5(\mu_4-4m\gamma+6m^2+m^4).$$

The variance of $Z$ is $w_Z=3-m^2$, which forces $|m|\le\sqrt3$. Its third central moment is $C_3=2mw_Z+4\gamma$, and its fourth is $C_4=EZ^4-24m^2-8m^4+32m\gamma$. With $\tilde Z=Z-EZ$, the mean of $(\tilde Z^2-w_Z-C_3\tilde Z/w_Z)^2$ is nonnegative, which reads $C_4\ge w_Z^2+C_3^2/w_Z$. Substitution cancels the terms in $m^2$ and $m^4$:

$$5\mu_4\ge9+4m\gamma+\frac{16\gamma^2}{w_Z}.$$

As $\gamma\to0$ the bound tends to $\mu_4\ge\frac95v^2$. A uniform box reaches this value. A slight linear tilt supplies the needed skewness at first order and changes $\mu_4/\mu_2^2$ only at second order. Two lines have $\mu_4=v^2$, so the mismatch is $\frac45v^2/24=v^2/30$ times $\varphi''''$.

Applying $x\,d/dx$ four times gives $\varphi''''=(x^4-6x^3+7x^2-x)e^{-x}$. The free directions $\varphi,\dots,\varphi'''$ span $\psi_0,\dots,\psi_3$. Since $L_4(2x)$ begins with $\frac23x^4$, the remainder is $\frac32\psi_4$. Its squared norm is $\frac98$, its overlap with the constant is $\frac32$, and the constant has squared norm $X-8$ after four projections. Hence

$$\kappa_2^2=\frac98-\frac{9/4}{X-8}=\frac98\,\frac{X-10}{X-8}.$$

The bound $\Phi(-D_2/2)$ applies as before, with the nearest hump as competitor. That a practical rule attains it has not been shown here.

## Worked case: a midgap trap in GaAs

The model is an n-type GaAs Schottky diode at 350 K ($kT=30.16$ meV) with doping $N_d=10^{15}$ cm$^{-3}$, trap density $N_T=3\times10^{12}$ cm$^{-3}$, barrier 0.90 eV, area 0.02 cm$^2$ and reverse bias 5 V. The trap is acceptor-like, hence neutral when empty, with energy $E=0.75$ eV and apparent cross-section $\sigma_n=10^{-14}$ cm$^2$. With effective mass $0.067\,m_e$ (which also sets the band density $N_c$) and $v_{th}=\sqrt{3kT/m^*}$, the rate $e_0=\sigma_nv_{th}N_ce^{-E/kT}$ is 4.24 s$^{-1}$.

Here $E$ is measured from the conduction band, and hole emission is neglected. With a gap of 1.40 eV the level lies nearer the valence band, so at equal cross-sections, and with a hole mass near $0.5\,m_e$, holes would be emitted about 200 times faster than electrons. The model therefore applies only to a trap with a very small hole cross-section: below about $5\times10^{-19}$ cm$^2$, the hole rate stays under 1% of $e_0$.

Transients after filling pulses to 0 V and to 2 V reverse bias are subtracted. Capture at the boundary of the filled region is only as fast as emission, so each pulse is taken to last 0.5 s or longer; with pulses of 0.1 s the amplitude would be about 3% larger. A sufficiently long pulse fills the traps deeper than its own depletion width less an edge layer of 0.893 µm, in which the trap level lies below the Fermi level. The difference comes from traps between $x_1=0.113$ µm and $x_2=1.072$ µm, while the depletion width is $W=2.853$ µm. At fixed bias $\int x\rho\,dx$ is fixed, so filled traps widen the depletion region by $dW=N_T(x_2^2-x_1^2)/(2N_dW)$. With $C=80.06$ pF,

$$A=C\,\frac{N_T}{2N_d}\,\frac{x_2^2-x_1^2}{W^2}=16.8\ \text{fF}.$$

These depths and this amplitude use the depletion approximation; including the free-carrier tail at the depletion edge would raise $A$ by about 3%.

Each transient has 2500 samples at 2 ms, with 1 fF noise per sample. Averaging 600 pulse pairs gives $\sigma=\sqrt{2/600}=0.0577$ fF in 100 minutes of recording, not counting the pulses. Then $A/\sigma=291.8$, $X=21.2$, $e_0dt=0.00848$ and $\kappa_1=0.332$.

For the first question,

$$D_1=\frac{291.8}{\sqrt{0.00848}}\,\frac{0.332}{8}\,\delta^2\approx132\,\delta^2=3.29\;\Rightarrow\;\delta=0.158.$$

A nonlinear fit of one exponential to the exact pair also gives 0.158. The rate ratio is 1.17. At equal cross-section the energy difference is $kT\delta=4.8$ meV. In 2000 simulated noisy records of each kind at this separation, the curvature score gave 5.6% false alarms and 5.4% misses.

For the second question, $\kappa_2=0.977$ and $D_2\approx6.45\,\delta^4$, so $\delta=0.845$. A search over hump spectra (grid spacing 0.03, modes every 0.12) gives 0.91. The leading-order formula is therefore 7% low in $\delta$ here. At $\delta=0.277$ the grid search lies about 3% below the formula for $D_2$. The grid overestimates the misfit at such small separations, and with the mode and box ends free to vary continuously the gap is about 7%. The searched limit corresponds to a rate ratio of 2.5, or 27 meV, nearly six times the first limit.

The scaling follows the same pattern. Raising the noise 16-fold moves the first limit from 0.158 to 0.647, close to the predicted factor 4. Lowering it 16-fold moves the second from 0.91 to 0.433 on this grid (about 0.436 with the mode and box ends free), close to a factor 2. Since averaging reduces $\sigma$ as the inverse square root of recording time, halving a small $\delta$ costs about 16 times the recording time for the first question and 256 times for the second. Starting from the searched limit of 0.91, the second factor is smaller, about 180.

Two noisy inversions illustrate the intermediate regime:

- At $\delta=0.4$ the curvature score is 19.8 against a threshold of 1.645, so one exponential is excluded. The inversion shows one peak, and the hump excess is 0.02.
- At $\delta=1.2$ the hump excess is 80, and peaks appear at $\pm0.60$ about the mean log rate, the true positions to within the grid.

With noise-free data and the same allowance, a search puts the separation above which a split is forced at 0.79. In a scan with step 0.05, the inversion first splits at 0.75. The certificate is thus sufficient for a split but not necessary, and a shallow dip near the limit is not proof by itself, because noise can also split a flat hump.

## Cost, stability and choice of window

The decomposition costs of order $NM^2$ operations for $N$ samples and $M$ grid points, and is done once per time base. A least-squares solve in the inversion costs of order $(r+M)p^2$, where $r$ is the number of retained singular vectors and $p$ the number of active points. The certificate repeats small problems with $r$ rows, once per mode position.

Solve the subproblems by orthogonal factorisation, since forming $B^TB$ squares the condition number. An index that enters and is immediately removed by rounding should be barred until the misfit falls again; otherwise the loop can cycle. A coarse set of modes overestimates the best hump misfit, so refine it when the excess is close to 4.

For fixed total recording time, fixed $dt$ and fixed single-shot noise, and neglecting the pulse time, the number of averages scales as $1/X$ and $D_1\propto\kappa_1/\sqrt X$. Setting the derivative of $(X-6)/[X(X-4)]$ to zero gives $X^2-12X+24=0$, or $X\approx9.5$. The same calculation for $D_2$ gives $X^2-20X+80=0$, or $X\approx14.5$. The window tails dropped from the formulas lower both optima by about 0.7. Counting a 0.5 s pulse in each cycle of the worked case raises them again by a similar amount, to about 9.5 and 14.4. The window used above, $X=21.2$, is longer than either optimum. Much shorter windows fail because the baseline imitates the slow tail, and the formulas then lose their validity.

## Failure modes and the real device

The trap, diode and noise parameters are illustrative assumptions, not data for a particular device. The premise that one trap gives one exponential can also fail. Near the edge of the depletion region, traps also capture electrons and relax at the sum of the emission and capture rates. A depth-resolved integration of the occupancy, with the depletion width updated at each time step, puts the single-pulse transient of one trap at a distance of 34.5 from any single exponential, in units of its own noise after 600 averages, $1/\sqrt{600}=0.041$ fF. This uses the depletion approximation; with the free-carrier tail the value is about 36. For the pulse-pair difference the distance is 0.07, a partial cancellation, since the capacitance nonlinearity alone would give about 0.3. Edge capture, common to both pulses, causes the large value: alone, with the depletion width held fixed in the rates, it gives a distance of about 34, whereas the nonlinear dependence of capacitance on depletion width alone gives about 0.9. In this model, a single-pulse record would be misread as several traps.

The field varies from 0.025 to 0.038 MV/cm over the probed depth. It can both raise the mean rate, by a factor of about 1.6 for tunnelling and 3.4 for one-dimensional Poole–Frenkel lowering (1.7 when averaged over escape directions), and spread the rates. The distances below describe the spread alone, with the mean rate held at 4.24 s$^{-1}$:

- A WKB estimate of tunnelling through a triangular barrier gives an rms log-rate spread of 0.041 and, estimated from the variance alone, a distance of 0.87.
- If the empty trap were attractive, Poole–Frenkel lowering $\sqrt{qF/\pi\varepsilon}$, with relative permittivity 12.9, would give a spread of 0.070 and, estimated from the variance alone, a distance of 2.6, most of the 3.29 needed to claim a second exponential. This is the one-dimensional lowering along the field. Averaging over escape directions in a Coulomb well halves the spread to 0.035 and reduces the distance to about 0.65.

Temperature drift acts in the same way. The log rate changes by $(2+E/kT)/T=0.077$ per kelvin, so an rms drift of 1.0 K during averaging imitates a pair at the 0.158 limit. A claim of 5 meV resolution therefore requires drift well below 1 K and a narrow range of field, as well as low noise.

Correlated noise must be whitened before the distances apply. A trap with a transient of opposite sign violates $g\ge0$, and rates outside the grid are forced into its end points or into the baseline, and can also displace the lines inside it. In each of these cases the inversion can still return clean, narrow peaks, so the appearance of the spectrum is no evidence that the assumptions hold.
